# Dispersion, fluoride bridges and the volatility of TiF4 and TiCl4

**The argument under review.** A proposal for a titanium precursor source reasons as follows. "Fluorine is lighter and less polarisable than chlorine. Dispersion between TiF\(_4\) molecules is therefore weaker than between TiCl\(_4\) molecules. Weaker attraction means a higher vapour pressure, so a TiF\(_4\) source can be run cooler than a TiCl\(_4\) source."

The comment below takes the steps in turn: whether the dispersion claim is right, what volatility would follow from it, and whether the two substances meet the conditions under which it follows.

## 1. Dispersion between separate molecules

Let each molecule be replaced by an isotropic charged oscillator with charge \(q\), mass \(M\) and angular frequency \(\omega\). In a static field \(F\) the displacement \(x\) obeys \(M\omega^2x=qF\). The dipole is \(qx=\alpha F\), so in Gaussian units

\[
\alpha=\frac{q^2}{M\omega^2},
\]

which is a volume. Two such oscillators a distance \(R\) apart along \(z\) are coupled by the dipole energy

\[
V=\frac{q^2}{R^3}\left(x_1x_2+y_1y_2-2z_1z_2\right).
\]

For each direction write the coupling as \(c\,q^2/R^3\), with \(c=1,1,-2\). In the coordinates \((x_1\pm x_2)/\sqrt2\) the motions separate, and the force constants become \(M\omega^2\pm cq^2/R^3\). Dividing by \(M\) gives

\[
\omega_\pm=\omega\sqrt{1\pm s},\qquad s=\frac{c\,\alpha}{R^3}.
\]

The zero-point energy changes by \(\tfrac12\hbar(\omega_++\omega_--2\omega)\). For small \(s\), \(\sqrt{1\pm s}\approx1\pm s/2-s^2/8\). The linear terms cancel and the change is \(-\hbar\omega s^2/8\) for each direction. Since \(\sum c^2=1+1+4=6\), the pair energy is

\[
E_{\rm pair}=-\frac{C_6}{R^6},\qquad C_6=\frac34\,\alpha^2U,\qquad U=\hbar\omega .
\]

This is the London formula, to leading order in \(\alpha/R^3\).

The polarisabilities were computed by the Hartree–Fock method in a small basis, at rough bond lengths of 1.75 Å for TiF\(_4\) and 2.17 Å for TiCl\(_4\). A tetrahedral molecule has no permanent dipole, so \(dE/dF=-\alpha F\) and the energy falls by \(\alpha F^2/2\). The induced dipole and the energy lowering gave the same values: 3.29 Å\(^3\) for TiF\(_4\) and 9.77 Å\(^3\) for TiCl\(_4\). For \(U\) I take minus the energy of the highest occupied orbital, 18.53 eV and 13.26 eV. This is an estimate of the scale of the excitation energies, not a measured excitation. For the chloride,

\[
C_6=0.75\,(9.77)^2(13.26)\approx949\ \text{eV Å}^6,
\]

and for the fluoride \(C_6\approx151\) eV Å\(^6\).

The comparison cannot stop at \(C_6\), because small molecules also approach more closely. Assume for both halides the same close-packed arrangement, with neighbour distance

\[
R=2(0.80)(d+r_c),
\]

where \(d\) is the bond length and \(r_c\) a contact radius, with round values of 1.5 Å for F and 1.8 Å for Cl. The factor 0.80 allows for interlocking of the molecules. This gives \(R=5.20\) Å and 6.35 Å. Summing over all neighbours, and halving because each pair is shared by two molecules, gives the cohesion per molecule,

\[
E_{\rm disp}=\frac12S_6\frac{C_6}{R^6},\qquad S_6=\sum_j\left(\frac{R}{r_j}\right)^6=14.45 .
\]

Twelve units of \(S_6\) come from the nearest neighbours. With 1 eV per molecule equal to 96.5 kJ/mol, the results are 5.3 kJ/mol for TiF\(_4\) and 10.1 kJ/mol for TiCl\(_4\).

The ratio 0.53 has three sources. The squared polarisabilities contribute a factor 0.11, the excitation energies 1.40, and the closer approach 3.3. Closer packing thus returns much of what the low polarisability takes away, but not all of it. Moving the fluoride molecules another 0.3 Å closer raises their value to 7.6 kJ/mol; equality with the chloride would need \(R=4.67\) Å.

Within this model the claim that dispersion is weaker between TiF\(_4\) molecules is therefore correct. The lower atomic mass of fluorine does not enter this estimate, because the polarisabilities were computed with fixed nuclei. Nuclear vibration would add only about 1 to 2 per cent to \(C_6\) of TiF\(_4\), so atomic mass is not what sets the dispersion. The absolute values deserve less trust than their order. The chloride estimate is about a quarter of the vaporisation enthalpy found below. The model places all polarisability at the molecular centre and omits higher multipoles and short-range repulsion. Its polarisabilities come from Hartree–Fock theory, which leaves out electron correlation within each molecule, and from a small basis that makes them too low. In the larger def2-SVPD basis they rise to 3.95 Å\(^3\) for TiF\(_4\) and 12.6 Å\(^3\) for TiCl\(_4\), and the dispersion estimates rise to 7.5 and 16.3 kJ/mol. Their ratio then falls from 0.53 to 0.46. Including correlation by second-order perturbation theory (MP2), in a basis of intermediate size, gives 4.9 and 14.3 Å\(^3\), dispersion estimates of about 12 and 22 kJ/mol, and a ratio of 0.54. The absolute values thus roughly double, but the order is unchanged. The small-basis values are kept below; the larger basis would lower the imagined boiling point of Section 2 by about 30 K and change the enthalpy per bridge in Section 4 by only about 1 kJ/mol.

## 2. From attraction to vapour pressure

Volatility is taken here as the equilibrium vapour pressure \(p\) at a given temperature. The condensed phase and the vapour then have equal chemical potentials. Along the equilibrium line their changes are equal too:

\[
-S_c\,dT+V_c\,dp=-S_g\,dT+V_g\,dp ,
\]

with molar entropies \(S\) and volumes \(V\). Hence \(dp/dT=(S_g-S_c)/(V_g-V_c)\). At equilibrium \(S_g-S_c=\Delta H/T\). For an ideal vapour, and with \(V_c\) neglected, \(V_g-V_c=RT/p\), where \(R\) in this and later formulas is the gas constant. Therefore

\[
\frac{d\ln p}{dT}=\frac{\Delta H}{RT^2}.
\]

If \(\Delta H\) is constant, integration from the temperature \(T_1\), where \(p=1\) atm, gives

\[
\ln\frac{p}{1\ \text{atm}}=-\frac{\Delta H}{R}\left(\frac1T-\frac1{T_1}\right),\qquad \Delta H=T_1\Delta S .
\]

Now follow the argument on its own terms and imagine a liquid of separate TiF\(_4\) molecules. TiCl\(_4\) boils near 410 K, and a rough entropy of vaporisation is 90 J/mol/K, so

\[
\Delta H_{\rm Cl}=410\times90\ \text{J/mol}=36.9\ \text{kJ/mol}.
\]

Suppose that cohesion scales with the dispersion estimate and that the entropy of vaporisation is the same. The imagined liquid then has \(\Delta H\approx19.5\) kJ/mol and boils at \(19\,500/90\approx216\) K. Given the scaling assumption, this means "roughly 200 K". It is the quantitative form of the claim that TiF\(_4\) should be the more volatile.

Solid TiF\(_4\) reaches a vapour pressure of 1 atm near 560 K. The prediction fails in size and in direction: it puts TiF\(_4\) below TiCl\(_4\), and the substance lies well above it. To reach 560 K on the same scale, the dispersion energy of TiF\(_4\) would have to be about 2.6 times the estimate.

## 3. The unstated premise

The argument assumes that both condensed phases consist of separate MX\(_4\) molecules. Liquid TiCl\(_4\) does. Solid TiF\(_4\) does not: it contains columns of TiF\(_6\) octahedra that share corners. Three octahedra form a ring, and the rings are stacked and linked through further fluorides.

The composition confirms that such a column is still TiF\(_4\). Each titanium is bridged to two others in its ring, to one above and to one below. It has four bridging fluorides, each shared by two titanium atoms, and two terminal ones:

\[
\frac42+2=4\ \text{F per Ti}.
\]

There are thus two whole bridges per formula unit. To form a TiF\(_4\) molecule, titanium must go from six fluoride neighbours to four. Each bridge loses one of its two Ti–F contacts, which accounts for the two lost neighbours. Dispersion between finished molecules says nothing about the cost of this step.

## 4. How much enthalpy the premise hides

With a rough sublimation entropy of 170 J/mol/K,

\[
\Delta H_{\rm F}=560\times170\ \text{J/mol}=95.2\ \text{kJ/mol}.
\]

Subtracting the imagined molecular value leaves

\[
95.2-19.5=75.7\ \text{kJ/mol},
\]

or about 38 kJ/mol for each of the two bridges.

One may object that this rests on a crude dispersion estimate and compares a solid with a liquid. A case more generous to the argument grants TiF\(_4\) the full molecular cohesion of TiCl\(_4\), although dispersion suggests less. It adds a melting enthalpy, taken from rough values for TiCl\(_4\), of \(250\times40\) J/mol \(=10.0\) kJ/mol. It also lowers the sublimation entropy to 150 J/mol/K, so that \(\Delta H_{\rm F}=84.0\) kJ/mol. There remains

\[
84.0-36.9-10.0=37.1\ \text{kJ/mol}.
\]

The unexplained part is halved but does not vanish. These enthalpies belong to different temperatures, and their variation with temperature is neglected in the subtraction.

The imagined molecular value also leaves out the electrostatic attraction between separate TiF\(_4\) molecules, whose bonds are polar. With atomic charges fitted to the Hartree–Fock octupole moment, this would be about 33 kJ/mol at \(R=5.20\) Å if every pair of neighbours had its best orientation. That is an overestimate, since one orientation must serve all twelve neighbours, and it would still leave about 43 of the 75.7 kJ/mol.

Assigning the remainder to the bridged structure is an inference from the enthalpies and the known structure, not a computed bond energy. Nor is 38 kJ/mol the strength of an isolated Ti–F contact. It is a net value: contacts are broken, and the molecule that leaves then relaxes to its tetrahedral shape, which returns part of the cost.

## 5. Consequences for the source

At 370 K the exponents in the vapour-pressure formula are \(-1.17\) for TiCl\(_4\) and \(-10.5\) for TiF\(_4\). Multiplying the exponentials by 760 Torr gives 236 Torr and 0.021 Torr. The chloride pressure is larger by a factor of about \(10^4\).

For a chosen pressure the same formula is solved for temperature:

\[
\frac1T=\frac1{T_1}+\frac{R}{\Delta H}\ln\frac{1\ \text{atm}}{p}.
\]

A pressure of 10 Torr requires about 293 K for TiCl\(_4\) and 462 K for TiF\(_4\). The proposed fluoride source must run some 170 K hotter than the chloride source, not cooler.

The least certain input is the sublimation entropy. With \(T_1\) held at 560 K, values of 150 and 190 J/mol/K give fluoride pressures of 0.072 and 0.0061 Torr at 370 K. A heat-capacity change of \(-30\) J/mol/K on sublimation would lower 0.021 to 0.015 Torr; one of \(-50\) J/mol/K on vaporisation would lower the chloride value from 236 to 228 Torr. None of these changes affects the order.

The formula also shows where the comparison must stop. The fluoride has the larger \(\Delta H\), so its pressure rises by a larger factor for the same small rise in temperature. The two extrapolated curves meet where \(\Delta H_{\rm F}-\Delta H_{\rm Cl}=T(\Delta S_{\rm F}-\Delta S_{\rm Cl})\), that is at \(58\,300/80\approx730\) K. The formula gives pressures of order 100 atm there, where an ideal vapour and a constant enthalpy are not justified. That temperature is also above the critical temperature of TiCl\(_4\), about 640 K, so there is no liquid left to compare. The crossing is not a prediction; it marks the stated order as a result for ordinary source temperatures.

In practice TiCl\(_4\) is handled as a volatile liquid and TiF\(_4\) as a solid that must be heated to sublime, in line with these figures. A real solid source can depart from the equilibrium assumption, because the carrier gas may leave before it is saturated. If it reached half the equilibrium pressure at 462 K, the source would have to be hotter by about \(RT^2\ln2/\Delta H_{\rm F}\approx13\) K to restore 10 Torr. Both halides also react with moisture, which the equilibrium treatment leaves out. The numerical output lists the main inputs and results.

## 6. Recommended revision

The conclusion about the source temperature should be reversed, and the reasoning should begin with the structure of each condensed phase. The dispersion argument may be kept as a first guide to the order of volatility, not its size, for halides that form separate, nonpolar molecules of the same shape in both condensed phases, provided that closer packing of the smaller molecules is taken into account, since here it recovered a factor of 3.3. It does not carry over to polar or hydrogen-bonded molecules: HF is less polarisable than HCl, yet it boils about 100 K higher.

The revision should not claim that dispersion explains why TiCl\(_4\) remains molecular. Nor should it appeal to the crowding of six large chlorides around one titanium without further evidence: with the bond lengths and contact radii used here, six fluorides would be about as crowded. The volatility comparison does not need that explanation. Its order follows from the measured 1 atm temperatures and the estimated entropies; the observed structures show why the dispersion argument does not apply to TiF\(_4\).

## Computed values

```
TiF4 rough bond length used: 1.75 angstrom
TiF4 polarisability from dipole: 3.29 angstrom^3
TiF4 polarisability from energy: 3.29 angstrom^3
TiF4 mean excitation energy U: 18.53 eV
TiF4 C6: 151 eV angstrom^6
TiF4 contact radius used: 1.5 angstrom
TiF4 neighbour distance R: 5.20 angstrom
TiF4 dispersion estimate: 5.3 kJ/mol
TiF4 rough 1 atm temperature: 560 K
TiF4 rough entropy change: 170 J/mol/K
TiF4 enthalpy change: 95.2 kJ/mol
TiF4 pressure at 370 K: 0.0209 Torr
TiF4 same, heat-capacity change -30 J/mol/K: 0.0146 Torr
TiF4 temperature for 10 Torr: 462 K
TiCl4 rough bond length used: 2.17 angstrom
TiCl4 polarisability from dipole: 9.77 angstrom^3
TiCl4 polarisability from energy: 9.77 angstrom^3
TiCl4 mean excitation energy U: 13.26 eV
TiCl4 C6: 949 eV angstrom^6
TiCl4 contact radius used: 1.8 angstrom
TiCl4 neighbour distance R: 6.35 angstrom
TiCl4 dispersion estimate: 10.1 kJ/mol
TiCl4 rough 1 atm temperature: 410 K
TiCl4 rough entropy change: 90 J/mol/K
TiCl4 enthalpy change: 36.9 kJ/mol
TiCl4 pressure at 370 K: 236 Torr
TiCl4 same, heat-capacity change -50 J/mol/K: 228 Torr
TiCl4 temperature for 10 Torr: 293 K
packing factor: 0.80; lattice sum S6: 14.45
TiF4 dispersion with R shorter by 0.3 angstrom: 7.6 kJ/mol
R at which TiF4 dispersion equals TiCl4: 4.67 angstrom
imagined molecular TiF4 enthalpy: 19.5 kJ/mol
imagined molecular TiF4 boiling point: 216 K
pressure ratio TiCl4/TiF4 at 370 K: 1.1e+04
TiF4 pressure at 370 K if entropy is 150 J/mol/K: 0.072 Torr
TiF4 pressure at 370 K if entropy is 190 J/mol/K: 0.0061 Torr
column: F per Ti 4, bridges per Ti 2
TiF4 enthalpy beyond molecular cohesion: 75.7 kJ/mol
same, net per bridge: 37.9 kJ/mol
rough TiCl4 melting: 250 K, 40 J/mol/K, 10.0 kJ/mol
generous case, TiF4 sublimation entropy: 150 J/mol/K
generous case, enthalpy still unexplained: 37.1 kJ/mol
```
